\section*{Dissolved oxygen in a thin silica film: spacing and first correction}

\section{Definitions and conventions}

Let $C$ be the number of dissolved O$_2$ molecules per volume of silica in equilibrium with the gas outside. Oxygen atoms belonging to the SiO$_2$ network are not counted. The film has thickness $L$. The coordinate $x$ runs from the outer face, $x=0$, to the silicon interface, $x=L$, and a flux is positive when it points towards the silicon.

Two lengths are defined by a mean count of one molecule:
\begin{equation}
C a^3=1,\qquad C L s^2=1 .
\label{eq:def}
\end{equation}
The first is the edge $a$ of a cube in bulk silica. The second is the side $s$ of a square of film, counted through the full thickness. A ``100 nm square'' means a square of side 100 nm, whose area is $10^4$ nm$^2$.

The molecules are taken as independent and randomly placed. At first the concentration is uniform. Reaction at the silicon interface then makes it fall with depth, and the dimensionless number
\begin{equation}
\beta=\frac{kL}{D}
\end{equation}
measures this fall. Here $D$ is the diffusivity of O$_2$ in the oxide and $k$ is the velocity that turns the concentration at the interface into a reaction flux. The leading estimate is the limit $\beta\to0$; the first correction is linear in $\beta$.

\section{Leading order: two lengths from one concentration}

Take $C=5\times10^{16}$ cm$^{-3}$. Since 1 cm is $10^7$ nm, 1 cm$^3$ is $10^{21}$ nm$^3$, and
\begin{equation}
C=\frac{5\times10^{16}}{10^{21}}\ \text{nm}^{-3}=5\times10^{-5}\ \text{nm}^{-3}.
\end{equation}
Each molecule has a volume $1/C=20\,000$ nm$^3$ to itself. The definition of $a$ gives
\begin{equation}
a=C^{-1/3}=(20\,000\ \text{nm}^3)^{1/3}=27.1\ \text{nm}.
\end{equation}

A film with $L=2$ nm is thinner than $a$ by a factor of 13.6, so a cube of edge $a$ does not fit into it. The count must be made per area:
\begin{equation}
CL=(5\times10^{-5}\ \text{nm}^{-3})(2\ \text{nm})=10^{-4}\ \text{nm}^{-2}.
\end{equation}
This equals $10^{10}$ cm$^{-2}$. Therefore
\begin{equation}
s=(CL)^{-1/2}=(10^4\ \text{nm}^2)^{1/2}=100\ \text{nm}.
\end{equation}
The two lengths are related by inserting $C=a^{-3}$:
\begin{equation}
s=\left(\frac{a^3}{L}\right)^{1/2}=a\left(\frac{a}{L}\right)^{1/2}.
\end{equation}
The square is wider than the cube because the same volume, $20\,000$ nm$^3$, has been flattened to a height of 2 nm. At $L=a$ the two lengths coincide.

\section{What the spacing means for random molecules}

The length $a$ is not the mean distance to the nearest neighbour. To find that distance, place $N$ molecules at random in a large volume $V$ and select one. The probability that none of the others lies in a given region of volume $v$ is
\begin{equation}
\left(1-\frac{v}{V}\right)^{N-1}\longrightarrow e^{-Cv}
\quad\text{as } N,V\to\infty \text{ with } N/V=C .
\label{eq:void}
\end{equation}
For a sphere of radius $r$, $v=4\pi r^3/3$. The probability that the nearest neighbour is farther away than $r$ is thus $Q(r)=e^{-\alpha r^3}$ with $\alpha=4\pi C/3$. The probability density of its distance is $-Q'(r)$, and integration by parts gives the mean:
\begin{equation}
\bar r=\int_0^\infty r\,[-Q'(r)]\,dr=\int_0^\infty Q(r)\,dr ,
\end{equation}
because $rQ$ vanishes at both limits. With $u=\alpha r^3$ one has $dr=\tfrac13\alpha^{-1/3}u^{-2/3}du$, so
\begin{equation}
\bar r=\frac{\alpha^{-1/3}}{3}\int_0^\infty u^{-2/3}e^{-u}du
=\frac{\Gamma(1/3)}{3}\,\alpha^{-1/3}
=\Gamma(4/3)\left(\frac{3}{4\pi C}\right)^{1/3}=0.554\,a .
\end{equation}
Here this is 15.0 nm. A search among 200\,000 random molecules in a periodic block also gives 15.0 nm. In the same block, 40\,000 randomly placed cubes of edge $a$ contain 0.991 molecules on average. The standard error is about $1/\sqrt{40\,000}=0.005$, so the departure from one is within two standard errors.

In the film the sphere is cut off by the two faces. For a molecule at depth $z$ and for $r\ge L$, the volume of film within distance $r$ is
\begin{equation}
v(r,z)=\int_0^L\pi\left[r^2-(z'-z)^2\right]dz' .
\end{equation}
Averaging over uniformly distributed $z$ requires
\begin{equation}
\langle(z'-z)^2\rangle=\frac{L^2}{3}+\frac{L^2}{3}-2\left(\frac L2\right)^2=\frac{L^2}{6},
\end{equation}
and hence $\langle v\rangle=\pi L(r^2-L^2/6)$. Since $CL=s^{-2}$, the probability of finding no neighbour within $r$ is, to first order in $L^2/s^2$,
\begin{equation}
Q_{\rm film}(r)\simeq e^{-\pi r^2/s^2}\left(1+\frac{\pi L^2}{6s^2}\right).
\end{equation}
The region $r<L$ needs a different volume. There, however, both $Q_{\rm film}$ and the Gaussian differ from one by at most order $L^2/s^2$ over a range of length $L$. This changes the mean by order $L^3/s^2$, which is of relative order $(L/s)^3$. Using $\int_0^\infty e^{-\pi r^2/s^2}dr=s/2$,
\begin{equation}
\bar r_{\rm film}=\frac s2\left[1+\frac{\pi}{6}\frac{L^2}{s^2}+O\!\left(\frac{L^3}{s^3}\right)\right].
\end{equation}
For $L/s=0.02$ the correction is $2\times10^{-4}$ of the leading value of 50 nm. At fixed areal density $CL$, spreading the molecules over a height of 2 nm instead of placing them in a plane therefore has almost no effect on the mean distance to the nearest neighbour. A random sample gives 50.1 nm, which agrees with the leading value but is too coarse to resolve the correction.

\section{One molecule is a mean, not a fixed number}

Equation (\ref{eq:void}) also gives the chance that a square of film is empty. Its volume is $Ls^2=1/C$, so the probability is $e^{-1}=0.368$. More generally, each of $N$ independent molecules lies in the square with the small probability $1/(CV)=1/N$. In the limit of large $N$ the binomial count becomes a Poisson count of mean one, whose variance is also one.

This was tested by cutting a 2 nm slice out of a random block ten times thicker and dividing it into $200\times200$ squares of side $s$. The mean count is 0.998, the variance 0.998 and the empty fraction 0.369. At any instant more than a third of the squares hold no molecule, although the mean is one.

For a smaller area $A$ the mean is $A/s^2$. An area of 20 nm by 20 nm holds $400/10^4=0.04$ molecules on average, which means that it is empty about 96\% of the time.

\section{Diffusion with less than one molecule}

A concentration remains meaningful in such a film if it is read as an average over time or over many equal squares. Divide the film into layers of thickness $h$, and let each molecule hop to either neighbouring layer at the rate $D/h^2$. Layer $j$ gains molecules from its two neighbours and loses its own in two directions. The mean number in it obeys
\begin{equation}
\frac{d\langle N_j\rangle}{dt}=\frac{D}{h^2}\Big(\langle N_{j+1}\rangle-2\langle N_j\rangle+\langle N_{j-1}\rangle\Big).
\end{equation}
This equation is linear because the molecules do not influence one another. Nothing in it requires $\langle N_j\rangle$ to be large. For a profile that varies slowly over $h$, the bracket becomes $h^2$ times a second derivative, and the mean concentration $c(x,t)$ satisfies $\partial_t c=D\,\partial_x^2c$.

In the steady state $c''=0$, so $c$ is a straight line from $C$ at the outer face to a value $C_i$ at the silicon. This assumes that exchange with the gas is fast enough to hold the outer face at equilibrium. The flux is
\begin{equation}
J=-D\frac{dc}{dx}=D\,\frac{C-C_i}{L}.
\end{equation}
At the interface it must equal the reaction flux $kC_i$. Multiplying $D(C-C_i)/L=kC_i$ by $L/D$ gives $C-C_i=\beta C_i$, and so
\begin{equation}
C_i=\frac{C}{1+\beta},\qquad J=\frac{kC}{1+\beta}.
\label{eq:ci}
\end{equation}

\section{The first correction and the opposite limit}

The average of a straight line is the mean of its end values. Relative to $C$, the average concentration in the film is
\begin{equation}
f(\beta)=\frac12\left(1+\frac1{1+\beta}\right)=1-\frac{\beta}{2(1+\beta)} .
\label{eq:f}
\end{equation}
This is also the mean number of molecules in the original square of side $s$. For small $\beta$, $1/(1+\beta)=1-\beta+O(\beta^2)$, and
\begin{equation}
f=1-\frac{\beta}{2}+O(\beta^2).
\end{equation}
The factor one half arises because the concentration falls by the fraction $\beta$ at the inner face and by nothing at the outer face. The error of the linear form follows from (\ref{eq:f}):
\begin{equation}
f-\left(1-\frac\beta2\right)=\frac\beta2\left(1-\frac1{1+\beta}\right)=\frac{\beta^2}{2(1+\beta)}>0 .
\end{equation}

Let $s_\beta$ be the side of the square that holds one molecule on average when reaction is included. From $CLf s_\beta^2=1$,
\begin{equation}
s_\beta=\frac{s}{\sqrt f}=s\left[1+\frac\beta4+O(\beta^2)\right],
\end{equation}
since $(1-\beta/2)^{-1/2}=1+\beta/4+O(\beta^2)$. Reaction thins out the molecules, so the square must grow.

In the opposite limit, $\beta\to\infty$ at fixed $C$ and $L$, the interface consumes molecules as fast as they can reach it. Then $C_i\to0$, $f\to1/2$ and $s_\beta\to\sqrt2\,s=141$ nm. As long as the outer face is held at $C$, reaction can therefore change the side by at most a factor of $\sqrt2$, whatever the value of $k$. If exchange with the gas were too slow to hold the outer face at equilibrium, the factor could be larger.

The formulas were tested away from the small-$\beta$ limit, at $\beta=2$, by following individual molecules in 8000 squares. The film had five layers, and the probability of a hop between layers was 0.1 per time step in each direction. Equation (\ref{eq:f}) predicts a mean count of 0.667; the simulation gives 0.665. The empty fraction is 0.514, against $e^{-0.667}=0.513$. The Poisson law survives the reaction because molecules enter as independent random events and each then moves and reacts independently of the rest.

\section{Numbers for an oxidizing film}

Consider dry oxidation of silicon near 1273 K in O$_2$ at 760 Torr, with rough values $D=7\times10^{-9}$ cm$^2$/s and $D/k=80$ nm. For the 2 nm film,
\begin{equation}
\beta=\frac{2\ \text{nm}}{80\ \text{nm}}=0.025,\qquad
f\simeq1-\frac{0.025}{2}=0.9875 .
\end{equation}
The full expression gives 0.9878. The corrected side is $100\,(1+0.025/4)=100.6$ nm, a change far smaller than the uncertainty of $C$.

A single molecule per square does not imply slow oxidation. Since 1 cm$^2$ is $10^{14}$ nm$^2$, $D=7\times10^5$ nm$^2$/s, and dividing by $D/k=80$ nm gives $k=8750$ nm/s. The reaction rate in one square is $Js^2$. With $CLs^2=1$ and (\ref{eq:ci}),
\begin{equation}
Js^2=\frac{kCs^2}{1+\beta}=\frac{k}{L(1+\beta)}
=\frac{8750\ \text{nm/s}}{(2\ \text{nm})(1.025)}\simeq4.3\times10^3\ \text{s}^{-1}.
\end{equation}
The mean time between reactions is about 230 $\mu$s, while the diffusion time $L^2/(2D)$ is 2.9 $\mu$s. At small $\beta$ nearly every molecule leaves to the gas, and from depth $x$ this takes a mean time $(Lx-x^2/2)/D$. Averaged over depth, the time that a molecule present in the film still has before it leaves is $L^2/(3D)=1.9$ $\mu$s, so exchange with the gas replaces the molecules in a square many times between two reactions.

The fate of a molecule follows from the probability $p(x)$ that it reacts before it returns to the gas. This probability satisfies $p''=0$ and $p(0)=0$. At the silicon, $Dp'(L)=k[1-p(L)]$, because a reaction raises the probability from $p(L)$ to one. Inserting $p=Bx$ gives $DB=k(1-BL)$, so that $BL=\beta/(1+\beta)$ and
\begin{equation}
p(L)=\frac{\beta}{1+\beta}=\frac{0.025}{1.025}\simeq0.024 .
\end{equation}
Even a molecule that has reached the silicon goes back to the gas about 98 times in 100. This is why the film stays close to equilibrium with the gas and why the leading estimate works.

Each O$_2$ molecule forms one SiO$_2$ unit. A rough oxide density of 2.2 g/cm$^3$ corresponds to $n=2.21\times10^{22}$ units per cm$^3$, or 22.1 nm$^{-3}$. The growth rate is
\begin{equation}
\frac{dL}{dt}=\frac{J}{n}=\frac{(8750)(5\times10^{-5})}{(1.025)(22.1)}\ \text{nm/s}
=0.0193\ \text{nm/s}\simeq1.2\ \text{nm/min}.
\end{equation}
During one diffusion time the film thickens by less than $10^{-7}$ nm, which justifies the steady profile at fixed $L$.

\section{Conditions and the real oxide}

The molecules are dilute. There are about $4.4\times10^5$ SiO$_2$ units per dissolved O$_2$, and the mean number of neighbours within a rough contact distance of 0.35 nm is $9\times10^{-6}$. The thermal wavelength, 0.009 nm, is far below the spacing, so quantum statistics plays no part. The assumption of independence would fail if molecules were trapped together at defects, and the mean count would then no longer fix the empty fraction.

The concentration itself is the main input. At fixed $L$, halving $C$ gives $a=34$ nm and $s=141$ nm; doubling it gives 22 nm and 71 nm. If the dissolved amount is proportional to pressure, then at fixed temperature a tenfold lower pressure raises $s$ by $\sqrt{10}$, to about 316 nm.

The chosen $C$, $D$ and $D/k$ are rough values of the size used for oxides much thicker than 2 nm. The velocity $k$ also depends on the crystal face of the silicon: in common fits to dry oxidation it is about 1.7 times larger on (111) than on (100), and the growth rate found here is closer to that of (111). Real dry oxides in their first nanometres grow faster than this rate law predicts, so 1.2 nm/min is likely to be too low. If the excess is represented by a larger $k$, even a tenfold increase, taken here only as a trial value, gives $\beta=0.25$, a mean count of 0.90 and a side of 105 nm. A real film also has a transition region next to the silicon, where the solubility may differ from that of bulk silica. If 1 nm of the 2 nm film dissolved half as much, the average concentration without reaction would be $0.75\,C$ and the side 115 nm. The factor one half is only an example; if that nanometre dissolved nothing, the side would be 141 nm. Both changes leave the side of order 100 nm, whereas the growth rate is directly proportional to $k$ at small $\beta$ and is much less certain. All these values refer to a film in hot oxygen, not to a finished device after cooling. The numerical output below lists the values used.

\section*{Table of computed values}
\begin{verbatim}
O2 concentration C: 5.0e+16 cm^-3
C in nm units: 5.0e-05 nm^-3
Volume per molecule: 20000 nm^3
Spacing a: 27.14 nm
Simulated count in cube of edge a: 0.991
Nearest neighbour / a, bulk: 0.5540
Bulk nearest neighbour, formula: 15.04 nm
Bulk nearest neighbour, simulated: 15.02 nm
Film thickness L: 2.0 nm
Ratio a/L: 13.57
Areal density C*L: 1.00e+10 cm^-2
Areal density C*L: 1.00e-04 nm^-2
Area per molecule: 10000 nm^2
Square side s: 100.0 nm
Simulated count per square: 0.998
Simulated count variance: 0.998
Empty squares, formula: 0.368
Empty squares, simulated: 0.369
Film nearest neighbour, formula: 50.0 nm
Film nearest neighbour, simulated: 50.1 nm
Hopping test, beta: 2.0
Hopping mean count, formula: 0.667
Hopping mean count, simulated: 0.665
Hopping empty fraction, formula: 0.513
Hopping empty fraction, simulated: 0.514
Hopping reactions per step, formula: 0.00267
Hopping reactions per step, simulated: 0.00267
Temperature: 1273 K
Gas pressure: 760 Torr
Gas concentration: 5.77e+18 cm^-3
Dissolved / gas concentration: 0.0087
Oxide density (rough): 2.2 g/cm^3
SiO2 units: 2.21e+22 cm^-3
SiO2 units per dissolved O2: 4.41e+05
Diffusivity D (rough): 7.0e-09 cm^2/s
Reaction length D/k (rough): 80 nm
Reaction velocity k: 8750 nm/s
beta = k*L/D: 0.0250
Diffusion time L^2/(2D): 2.86 us
Reactions per square: 4268 per s
Time between reactions: 234 us
Oxide growth rate: 1.16 nm/min
Mean count with reaction: 0.9878
Mean count, k ten times larger: 0.900
Side s, k ten times larger: 105.4 nm
Side s, 1 nm at half solubility: 115.5 nm
C times 0.5: a = 34.2 nm, s = 141.4 nm
C times 2.0: a = 21.5 nm, s = 70.7 nm
O2 contact distance (rough): 0.35 nm
Mean neighbours within contact: 9.0e-06
O2 thermal wavelength: 0.0087 nm
\end{verbatim}
